# Band-filling correction for a shallow donor in a small ZnO supercell: a numerical check

```python
# Result under test: the band-filling correction of a shallow donor supercell,
#   dE = -sum occ * (e - E_ref) for e > E_ref,  E_ref = host minimum + alignment,
# and its dense-mesh parabolic limit
#   dE = -(3/5) N (hbar^2/2m) (6 pi^2 N/(g Omega))^(2/3).
# occ: electrons per cell in a state, mesh weight included; N: donor electrons;
# g: spin degeneracy; Omega: cell volume; m: effective mass.
# Energies are in eV and lengths in nm. The donor model is a self-consistent
# effective-mass Hartree model with a Gaussian ion, not an atomistic calculation.
import itertools
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import erf, expit, spherical_jn

pi = np.pi
a_lat, c_lat, mass, eps, gap = 0.325, 0.52, 0.28, 8.5, 3.4
ion_width = 0.1
pref = sc.hbar**2 / (2 * sc.m_e * mass) / sc.e * 1e18
coul = sc.e / (4 * pi * sc.epsilon_0) * 1e9


def occupy(energy, weight, electrons, g=2):
    """Zero-temperature filling, shared equally inside a degenerate level."""
    cap = (g * weight[:, None] * np.ones_like(energy)).ravel()
    order = np.argsort(energy.ravel())
    level = np.concatenate(
        ([0], np.cumsum(np.diff(energy.ravel()[order]) > 1e-8)))
    level_cap = np.bincount(level, cap[order])
    before = np.cumsum(level_cap) - level_cap
    fraction = np.clip((electrons - before) / level_cap, 0, 1)
    occ = np.zeros(cap.size)
    occ[order] = fraction[level] * cap[order]
    assert abs(occ.sum() - electrons) < 1e-9
    return occ.reshape(energy.shape)


def band_filling(energy, occ, host_minimum, alignment):
    height = energy - host_minimum - alignment
    return -np.sum(occ * np.where(height > 0, height, 0.0))


def hex_cell(n1, n2, n3):
    return np.array([[n1 * a_lat, 0, 0],
                     [-n2 * a_lat / 2, n2 * a_lat * np.sqrt(3) / 2, 0],
                     [0, 0, n3 * c_lat]])


def parabola(cell, mesh, shift, mass_ratio_z=1.0):
    """Folded parabolic bands on a uniform mesh."""
    recip = 2 * pi * np.linalg.inv(cell).T
    f = (np.arange(mesh) + shift) / mesh
    f = f - np.round(f)
    kpts = np.array(list(itertools.product(f, repeat=3))) @ recip
    gvec = np.array(list(itertools.product((-1, 0, 1), repeat=3))) @ recip
    q = kpts[:, None, :] + gvec[None, :, :]
    energy = pref * (q[..., 0]**2 + q[..., 1]**2 + q[..., 2]**2 / mass_ratio_z)
    return energy, np.full(len(kpts), 1 / len(kpts))


def mesh_correction(cell, mesh, shift, electrons=1, g=2, ratio=1.0):
    energy, weight = parabola(cell, mesh, shift, ratio)
    return band_filling(energy, occupy(energy, weight, electrons, g), 0, 0)


def formula(volume, electrons=1, g=2):
    return -0.6 * electrons * pref * (
        6 * pi**2 * electrons / (g * volume))**(2 / 3)


# Parabolic sums against the closed formula
cell = hex_cell(3, 3, 2)
volume = np.linalg.det(cell)
length = volume**(1 / 3)
k_fermi = (3 * pi**2 / volume)**(1 / 3)
e_fermi = pref * k_fermi**2
size_rows = []
for reps in ((2, 2, 2), (3, 3, 2), (4, 4, 3)):
    trial = hex_cell(*reps)
    summed = mesh_correction(trial, 30, 0.5)
    expected = formula(np.linalg.det(trial))
    assert abs(summed / expected - 1) < 5e-3
    size_rows.append((4 * int(np.prod(reps)), summed, expected))
double = mesh_correction(cell, 30, 0.5, electrons=2)
polarized = mesh_correction(cell, 30, 0.5, g=1)
assert abs(double / formula(volume, 2) - 1) < 5e-3
assert abs(polarized / formula(volume, 1, 1) - 1) < 5e-3
coarse = {n: mesh_correction(cell, n, 0.0) for n in (1, 2, 3, 4, 8)}
assert abs(coarse[1]) < 1e-12
assert abs(coarse[8] / formula(volume) - 1) < 0.1

# Plane-wave donor model in a cube
M = 24
integers = np.rint(np.fft.fftfreq(M, 1 / M)).astype(int)
NX, NY, NZ = np.meshgrid(integers, integers, integers, indexing="ij")
N2 = NX**2 + NY**2 + NZ**2
edge = (NX == -M // 2) | (NY == -M // 2) | (NZ == -M // 2)
N2safe = np.where(N2 == 0, 1, N2)


def plane_waves(cut):
    return np.array([n for n in itertools.product(range(-4, 5), repeat=3)
                     if np.dot(n, n) <= cut])


def solve(side, pot_g, kfrac, waves):
    kinetic = pref * (2 * pi / side)**2 * np.sum((waves + kfrac)**2, axis=1)
    d = waves[:, None, :] - waves[None, :, :]
    h = pot_g[d[..., 0], d[..., 1], d[..., 2]] + np.diag(kinetic)
    values, vectors = eigh(h, subset_by_index=[0, 3])
    return values, vectors, kinetic


def cubic_mesh(mesh):
    """Irreducible points of an even shifted mesh; mesh=1 means Gamma."""
    if mesh == 1:
        return np.zeros((1, 3)), np.ones(1)
    pts, wts = [], []
    for t in itertools.combinations_with_replacement(range(1, mesh, 2), 3):
        pts.append(np.array(t) / (2 * mesh))
        wts.append(8 * len(set(itertools.permutations(t))) / mesh**3)
    return np.array(pts), np.array(wts)


def symmetrize(rho):
    for axis in range(3):
        rho = 0.5 * (rho + np.roll(np.flip(rho, axis), 1, axis))
    return sum(np.transpose(rho, p)
               for p in itertools.permutations(range(3))) / 6


def ion_density(side):
    g2 = (2 * pi / side)**2 * N2
    return np.where(edge, 0.0, np.exp(-g2 * ion_width**2 / 2))


def potential(side, charge_g, offset=0.0):
    g2 = (2 * pi / side)**2 * N2safe
    pot = -4 * pi * coul / (eps * side**3) * charge_g / g2
    pot[0, 0, 0] = offset
    return pot


def electrostatic(side, charge_g):
    g2 = (2 * pi / side)**2 * N2safe
    terms = charge_g**2 / g2
    terms[0, 0, 0] = 0
    return 2 * pi * coul / (eps * side**3) * terms.sum()


def far_value(pot_g):
    return (np.fft.ifftn(pot_g) * M**3).real[M // 2, M // 2, M // 2]


def donor(side, mesh, cut=16, offset=0.0):
    waves = plane_waves(cut)
    pts, wts = cubic_mesh(mesh)
    ion = ion_density(side)
    n_g = np.zeros((M, M, M))
    n_g[0, 0, 0] = 1
    for _ in range(80):
        pot = potential(side, ion - n_g, offset)
        solved = [solve(side, pot, k, waves) for k in pts]
        energy = np.array([s[0] for s in solved])
        occ = occupy(energy, wts, 1)
        rho, kinetic = np.zeros((M, M, M)), 0.0
        for i, (_, vec, kin) in enumerate(solved):
            for b in range(4):
                if occ[i, b] > 1e-12:
                    box = np.zeros((M, M, M))
                    box[waves[:, 0], waves[:, 1], waves[:, 2]] = vec[:, b]
                    rho += occ[i, b] * np.abs(np.fft.ifftn(box) * M**3)**2
                    kinetic += occ[i, b] * np.sum(vec[:, b]**2 * kin)
        new = np.fft.fftn(symmetrize(rho)).real / M**3
        change = np.max(np.abs(new - n_g))
        if change < 1e-9:
            break
        n_g = n_g + 0.7 * (new - n_g)
    assert change < 1e-9
    total = kinetic + electrostatic(side, ion - new)
    far = far_value(pot)
    return dict(total=total, far=far, energy=energy, occ=occ, pot=pot,
                corr=band_filling(energy, occ, 0, far))


# Far-site potential by a separate real-space/reciprocal-space split
ion = ion_density(length)
far_ion = far_value(potential(length, ion))
wide = 0.25
g2 = (2 * pi / length)**2 * N2safe
recip_terms = np.exp(-g2 * wide**2 / 2) / g2 * (-1.0)**(NX + NY + NZ)
recip_terms[0, 0, 0] = 0
split = 4 * pi / volume * recip_terms.sum()
for n in itertools.product(range(-4, 4), repeat=3):
    r = length * np.linalg.norm(np.array(n) + 0.5)
    split += (erf(r / np.sqrt(2) / ion_width)
              - erf(r / np.sqrt(2) / wide)) / r
split -= 2 * pi * (wide**2 - ion_width**2) / volume
assert abs(far_ion + coul / eps * split) < 1e-6

# Remaining electrostatic error for a uniform electron follows 1/L
self_energy = coul / (eps * 2 * np.sqrt(pi) * ion_width)


def uniform_residue(side):
    rho = ion_density(side)
    rho[0, 0, 0] = 0
    return (electrostatic(side, rho) + far_value(potential(side, rho))
            - self_energy)


coefficient = uniform_residue(length) * eps * length / coul
coefficient_large = uniform_residue(2 * length) * eps * 2 * length / coul
assert abs(coefficient - coefficient_large) < 1e-3

# Total energies on different meshes, before and after correction
runs = {n: donor(length, n) for n in (1, 2, 4, 6)}
raw = [runs[n]["total"] - self_energy for n in (2, 4, 6)]
fixed = [runs[n]["total"] + runs[n]["corr"] - self_energy for n in (2, 4, 6)]
assert np.ptp(raw) > 0.1 and np.ptp(fixed) < 0.015
assert runs[1]["corr"] == 0
gamma_level = solve(length, runs[2]["pot"], np.zeros(3), plane_waves(16))[0][0]
eigen_change = np.sum(runs[2]["occ"] * runs[2]["energy"]) - gamma_level
total_change = runs[2]["total"] - runs[1]["total"]
assert abs(eigen_change - total_change) < 2e-3

# An arbitrary potential zero must cancel
offset = 0.3
moved = donor(length, 4, offset=offset)
unaligned = band_filling(moved["energy"], moved["occ"], 0, 0)
assert abs(moved["corr"] - runs[4]["corr"]) < 1e-7
assert abs(unaligned - moved["corr"]) > 0.2

# Cell-size study and plane-wave convergence
cell_rows = []
for factor in (1, 2, 4, 8):
    side = length * factor**(1 / 3)
    run = runs[4] if factor == 1 else donor(side, 4)
    before = run["total"] - self_energy
    after = before + run["corr"]
    if factor <= 2:
        assert abs(after) < 0.5 * abs(before)
        assert abs(after - uniform_residue(side)) < 0.02
    cell_rows.append((72 * factor, before, run["corr"], after))
small_basis = donor(2 * length, 4, cut=9)
basis_shift = (small_basis["total"] + small_basis["corr"] - self_energy
               - cell_rows[-1][3])
assert abs(basis_shift) < 5e-3

# A deep occupied level must receive no correction
well_depth, well_width = 30.0, 0.2
well = -well_depth * (2 * pi)**1.5 * well_width**3 / volume * np.exp(
    -(2 * pi / length)**2 * N2 * well_width**2 / 2)
pts, wts = cubic_mesh(2)
deep = np.array([solve(length, well, k, plane_waves(16))[0] for k in pts])
deep_occ = occupy(deep, wts, 1)
deep_far = far_value(well)
deep_depth = np.sum(deep_occ * (deep - deep_far))
assert np.max(deep[deep_occ > 0]) < deep_far
assert band_filling(deep, deep_occ, 0, deep_far) == 0

# Sizes of neglected effects
alpha = 1 / gap


def kane(parabolic_energy):
    return (np.sqrt(1 + 4 * alpha * parabolic_energy) - 1) / (2 * alpha)


kane_mean = 3 * quad(lambda x: x**2 * kane(e_fermi * x**2), 0, 1)[0]
energy, weight = parabola(cell, 30, 0.5)
kane_sum = band_filling(kane(energy), occupy(energy, weight, 1), 0, 0)
assert abs(-kane_sum / kane_mean - 1) < 5e-3
mass_ratio = 1.1
aniso = mesh_correction(cell, 30, 0.5, ratio=mass_ratio)
aniso_formula = formula(volume) * mass_ratio**(-1 / 3)
assert abs(aniso / aniso_formula - 1) < 5e-3
temperature = 300.0
t = sc.k * temperature / sc.e / e_fermi


def fermi_integral(power, mu):
    f = lambda x: x**power * expit((mu - x) / t)
    return sum(quad(f, lo, hi, epsabs=1e-12, limit=200)[0]
               for lo, hi in ((0, 1 - 15*t), (1 - 15*t, 1), (1, 1 + 40*t)))


mu = brentq(lambda x: fermi_integral(0.5, x) - 2 / 3, 0.9, 1.1, xtol=1e-13)
thermal = e_fermi * (1.5 * fermi_integral(1.5, mu) - 0.6)
assert abs(thermal / (e_fermi * pi**2 * t**2 / 4) - 1) < 0.02
hole_integral = quad(lambda x: spherical_jn(1, x)**2 / x,
                     1e-10, 200, limit=1000)[0]
exchange = -9 * pi * coul / (eps * volume * k_fermi**2) * hole_integral
assert abs(exchange / (-3 * coul * k_fermi / (4 * pi * eps)) - 1) < 1e-3
bohr = sc.physical_constants["Bohr radius"][0] * 1e9 * eps / mass
binding = coul / (2 * eps * bohr)
eps_electronic = 4.0

print(f"Lattice a, c: {a_lat:.3f}, {c_lat:.3f} nm")
print(f"Effective mass: {mass:.2f} electron masses")
print(f"Static permittivity: {eps:.1f} (relative)")
print(f"Gap used for nonparabolicity: {gap:.1f} eV")
print(f"Gaussian ion width: {ion_width:.2f} nm")
print(f"72-atom cell volume: {volume:.4f} nm^3")
print(f"Equivalent cube side: {length:.4f} nm")
print(f"Electron density: {1e21 / volume:.3e} cm^-3")
print(f"hbar^2/2m: {pref:.5f} eV nm^2")
print(f"Fermi wave number: {k_fermi:.4f} nm^-1")
print(f"Fermi energy: {e_fermi:.4f} eV")
print(f"Parabolic correction, formula: {formula(volume):.4f} eV")
for atoms, summed, expected in size_rows:
    print(f"{atoms} atoms, 30^3 sum / formula: {summed:.4f} / {expected:.4f} eV")
for n, value in coarse.items():
    print(f"Gamma-centred {n}^3 parabolic correction: {value + 0.0:.4f} eV")
print(f"Two-electron correction, 30^3: {double:.4f} eV")
print(f"Spin-polarized correction, 30^3: {polarized:.4f} eV")
print(f"Ion-only far-site alignment: {far_ion:.4f} eV")
print(f"Isolated Gaussian-ion self-energy: {self_energy:.4f} eV")
print("Donor energies below: relative to ionized donor + electron at minimum")
for n, before, after in zip((2, 4, 6), raw, fixed):
    print(f"Shifted {n}^3 mesh, raw / corrected: {before:.4f} / {after:.4f} eV")
print(f"Gamma-only donor energy: {runs[1]['total'] - self_energy:.4f} eV")
print(f"Gamma level minus aligned minimum: "
      f"{runs[1]['energy'][0, 0] - runs[1]['far']:.4f} eV")
print(f"2^3 minus Gamma total energy: {total_change:.5f} eV")
print(f"Same change from eigenvalues: {eigen_change:.5f} eV")
print(f"SCF far-site alignment, 4^3: {runs[4]['far']:.4f} eV")
print(f"Imposed potential offset: {offset:.2f} eV")
print(f"Offset run, aligned / unaligned correction: "
      f"{moved['corr']:.4f} / {unaligned:.4f} eV")
for atoms, before, correction, after in cell_rows:
    print(f"{atoms} atoms, raw / correction / corrected: "
          f"{before:.4f} / {correction:.4f} / {after:.4f} eV")
print(f"Uniform-electron residue, 72 atoms: {uniform_residue(length):.4f} eV")
print(f"Residue coefficient of e^2/(eps L): {coefficient:.4f} (dimensionless)")
print(f"123 minus 257 plane waves, 576 atoms: {1000 * basis_shift:.4f} meV")
print(f"Deep well depth, width: {well_depth:.1f} eV, {well_width:.2f} nm")
print(f"Deep occupied level minus reference: {deep_depth:.4f} eV")
print(f"Nonparabolic correction: {-kane_mean:.4f} eV")
print(f"Correction with 10% heavier z mass: {aniso_formula:.4f} eV")
print(f"Mean-energy rise at {temperature:.0f} K: {1000 * thermal:.3f} meV")
print(f"Screened exchange per electron: {exchange:.4f} eV")
print(f"Residue with permittivity {eps_electronic:.0f}: "
      f"{coefficient * coul / (eps_electronic * length):.4f} eV")
print(f"Hydrogenic donor radius: {bohr:.4f} nm")
print(f"Hydrogenic donor binding: {1000 * binding:.2f} meV")
print("verified")
```

It prints:

```
Lattice a, c: 0.325, 0.520 nm
Effective mass: 0.28 electron masses
Static permittivity: 8.5 (relative)
Gap used for nonparabolicity: 3.4 eV
Gaussian ion width: 0.10 nm
72-atom cell volume: 0.8562 nm^3
Equivalent cube side: 0.9496 nm
Electron density: 1.168e+21 cm^-3
hbar^2/2m: 0.13607 eV nm^2
Fermi wave number: 3.2580 nm^-1
Fermi energy: 1.4443 eV
Parabolic correction, formula: -0.8666 eV
32 atoms, 30^3 sum / formula: -1.4880 / -1.4880 eV
72 atoms, 30^3 sum / formula: -0.8666 / -0.8666 eV
192 atoms, 30^3 sum / formula: -0.4507 / -0.4506 eV
Gamma-centred 1^3 parabolic correction: 0.0000 eV
Gamma-centred 2^3 parabolic correction: -1.0917 eV
Gamma-centred 3^3 parabolic correction: -0.9168 eV
Gamma-centred 4^3 parabolic correction: -0.9037 eV
Gamma-centred 8^3 parabolic correction: -0.8700 eV
Two-electron correction, 30^3: -2.7512 eV
Spin-polarized correction, 30^3: -1.3756 eV
Ion-only far-site alignment: 0.1306 eV
Isolated Gaussian-ion self-energy: 0.4779 eV
Donor energies below: relative to ionized donor + electron at minimum
Shifted 2^3 mesh, raw / corrected: 0.8731 / -0.1160 eV
Shifted 4^3 mesh, raw / corrected: 0.5938 / -0.1162 eV
Shifted 6^3 mesh, raw / corrected: 0.6400 / -0.1167 eV
Gamma-only donor energy: -0.2432 eV
Gamma level minus aligned minimum: -0.1288 eV
2^3 minus Gamma total energy: 1.11628 eV
Same change from eigenvalues: 1.11629 eV
SCF far-site alignment, 4^3: 0.1246 eV
Imposed potential offset: 0.30 eV
Offset run, aligned / unaligned correction: -0.7099 / -1.1345 eV
72 atoms, raw / correction / corrected: 0.5938 / -0.7099 / -0.1162 eV
144 atoms, raw / correction / corrected: 0.3289 / -0.4230 / -0.0940 eV
288 atoms, raw / correction / corrected: 0.1713 / -0.2477 / -0.0764 eV
576 atoms, raw / correction / corrected: 0.0790 / -0.1414 / -0.0624 eV
Uniform-electron residue, 72 atoms: -0.1100 eV
Residue coefficient of e^2/(eps L): -0.6167 (dimensionless)
123 minus 257 plane waves, 576 atoms: -0.0079 meV
Deep well depth, width: 30.0 eV, 0.20 nm
Deep occupied level minus reference: -11.9291 eV
Nonparabolic correction: -0.7001 eV
Correction with 10% heavier z mass: -0.8395 eV
Mean-energy rise at 300 K: 1.141 meV
Screened exchange per electron: -0.1318 eV
Residue with permittivity 4: -0.2338 eV
Hydrogenic donor radius: 1.6064 nm
Hydrogenic donor binding: 52.73 meV
verified
```
